# Debugging a numerical check: Precursor Decay Length in a Long Circular Via under Knudsen Diffusion

```python
"""
Result under test: in a long circular via of diameter d, with free molecular
flight, diffuse re-emission and small loss probability s per wall hit, the
precursor density decays over the length L = d/sqrt(3 s).

Symbols: d diameter, H depth, s sticking probability, L decay length,
D Knudsen diffusivity, v mean thermal speed. Reduced lengths are in units of d.
The free-flight calculations below do not assume diffusion.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def decay_length(diameter, sticking):
    return diameter / np.sqrt(3.0 * sticking)


def flight_beyond(x):
    """Chance that a wall emission travels farther than x one way along the
    axis; algebraically equal to (x^2+1/2)/sqrt(x^2+1)-x, without cancellation."""
    root = np.sqrt(x * x + 1.0)
    return 1.0 / (4.0 * root * (x * x + 0.5 + x * root))


def flight_beyond_from_angles(x):
    """Same chance, by integrating the cosine law over emission angles."""
    def integrand(phi):
        limit = np.arctan2(np.cos(phi), x)
        return np.cos(phi) / np.pi * 0.5 * (limit - np.sin(limit) * np.cos(limit))
    return quad(integrand, -np.pi / 2, np.pi / 2)[0]


def trace_molecules(count, sticking, diffuse_fraction, rng):
    """Three-dimensional ray tracing in an endless tube of unit diameter."""
    def emit(point):
        normal = -2.0 * point
        tangent = np.column_stack((-normal[:, 1], normal[:, 0]))
        sine2 = rng.random(len(point))
        angle = 2.0 * np.pi * rng.random(len(point))
        sine = np.sqrt(sine2)
        planar = (np.sqrt(1.0 - sine2)[:, None] * normal
                  + (sine * np.cos(angle))[:, None] * tangent)
        # speed of molecules leaving a wall, in units of sqrt(2kT/m)
        speed = np.sqrt(rng.gamma(2.0, size=len(point)))
        return planar, sine * np.sin(angle), speed

    point = np.tile([0.5, 0.0], (count, 1))
    height = np.zeros(count)
    planar, axial, speed = emit(point)
    flights = path_sum = time_sum = square_sum = 0.0
    stuck_square = 0.0
    while len(height):
        path = -2.0 * np.sum(point * planar, axis=1) / np.sum(planar**2, axis=1)
        point = point + path[:, None] * planar
        point *= 0.5 / np.linalg.norm(point, axis=1)[:, None]
        step = path * axial
        height = height + step
        flights += len(height)
        path_sum += path.sum()
        time_sum += (path / speed).sum()
        square_sum += (step**2).sum()
        stuck = rng.random(len(height)) < sticking
        stuck_square += (height[stuck]**2).sum()
        keep = ~stuck
        point, height = point[keep], height[keep]
        planar, axial, speed = planar[keep], axial[keep], speed[keep]
        if len(height) == 0:
            break
        normal = -2.0 * point
        mirrored = planar - 2.0 * np.sum(planar * normal, axis=1)[:, None] * normal
        new_planar, new_axial, new_speed = emit(point)
        diffuse = rng.random(len(height)) < diffuse_fraction
        planar = np.where(diffuse[:, None], new_planar, mirrored)
        axial = np.where(diffuse, new_axial, axial)
        speed = np.where(diffuse, new_speed, speed)
    return (path_sum / flights, time_sum / flights, square_sum / flights,
            stuck_square / count)


def free_flight_via(depth, sticking, cells):
    """Hit flux on wall and floor of a closed via, for unit flux at the mouth.
    The floor flux is taken as uniform over the floor."""
    width = depth / cells
    x = (np.arange(cells) + 0.5) * width
    distance = np.abs(x[:, None] - x[None, :])
    transfer = np.zeros((cells + 1, cells + 1))
    wall = flight_beyond(distance - width / 2) - flight_beyond(distance + width / 2)
    np.fill_diagonal(wall, 1.0 - 2.0 * flight_beyond(width / 2))
    to_floor = flight_beyond(depth - x)
    transfer[:cells, :cells] = wall
    transfer[:cells, cells] = to_floor
    transfer[cells, :cells] = 4.0 * width * to_floor
    mouth_to_floor = 1.0 / (1 + 2 * depth**2 + 2 * depth * np.sqrt(depth**2 + 1))
    source = np.append(flight_beyond(x), mouth_to_floor)
    flux = np.linalg.solve(np.eye(cells + 1) - (1 - sticking) * transfer, source)
    absorbed = sticking * (4 * width * flux[:-1].sum() + flux[-1])
    returned = (1 - sticking) * (4 * width * (flux[:-1] * source[:-1]).sum()
                                 + flux[-1] * mouth_to_floor)
    return x, flux[:-1], flux[-1], absorbed + returned


def local_length(x, flux, start, end):
    logs = np.interp([start, end], x, np.log(flux))
    return (end - start) / (logs[0] - logs[1])


def diffusion_via(diameter, depth, sticking):
    """Density just inside the mouth and at the floor, relative to outside."""
    length = decay_length(diameter, sticking)
    beta = np.sqrt(3 * sticking) / 4
    t = np.tanh(depth / length)
    g = (t + beta) / (1 + beta * t)
    mouth = 1 / (1 + 2 / 3 * np.sqrt(3 * sticking) * g)
    inner = 1 / (np.cosh(depth / length) + beta * np.sinh(depth / length))
    return mouth, mouth * inner, inner


# ---- flight statistics -------------------------------------------------
for x_test in (0.0, 0.3, 2.0, 8.0):
    assert abs(flight_beyond_from_angles(x_test) - flight_beyond(x_test)) < 1e-7
second_moment = quad(lambda x: 4 * x * flight_beyond(x), 0, np.inf)[0]
assert abs(second_moment - 2 / 3) < 1e-6
assert abs(8 * 50.0**3 * flight_beyond(50.0) - 1) < 2e-3
density_50 = (flight_beyond(49.9) - flight_beyond(50.1)) / 0.2
assert abs(density_50 * 50.0**4 * 8 / 3 - 1) < 5e-3

rng = np.random.default_rng(12345)
s_trace = 0.05
mean_path, mean_time, mean_square, stuck_square = trace_molecules(
    200000, s_trace, 1.0, rng)
v_reduced = 2 / np.sqrt(np.pi)
D_trace = mean_square / (2 * mean_time) / v_reduced
stuck_ratio = stuck_square / (2 * decay_length(1.0, s_trace)**2)
# sampling noise is below one percent, enlarged by the heavy tail of flights
assert abs(mean_path - 1) < 0.01
assert abs(mean_time * v_reduced - 1) < 0.01
assert abs(D_trace - 1 / 3) < 0.01
assert abs(stuck_ratio - 1) < 0.03

diffuse_fraction = 0.9
specular_square = trace_molecules(200000, s_trace, diffuse_fraction, rng)[3]
specular_gain = specular_square / (2 * decay_length(1.0, s_trace)**2)
specular_formula = (2 - diffuse_fraction) / diffuse_fraction
# the formula is the small-s limit; at this s it is off by about one percent
assert abs(specular_gain / specular_formula - 1) < 0.04

# ---- decay length from free flight, no diffusion assumed ---------------
length_ratios = []
for s_test, cell, tolerance in ((1e-2, 0.1, 0.10), (1e-3, 0.15, 0.05),
                                (1e-4, 0.25, 0.03)):
    L_test = decay_length(1.0, s_test)
    x, flux, _, _ = free_flight_via(8 * L_test, s_test, int(8 * L_test / cell))
    ratio = local_length(x, flux, L_test, 3 * L_test) / L_test
    # tolerance shrinks with s because the diffusion limit is s -> 0
    assert abs(ratio - 1) < tolerance, (s_test, ratio)
    length_ratios.append((s_test, ratio))

L_far = decay_length(1.0, 0.01)
x, flux, _, _ = free_flight_via(25 * L_far, 0.01, 1450)
far_ratio = local_length(x, flux, 12 * L_far, 14 * L_far) / L_far
assert far_ratio > 1.5

# ---- worked example (lengths in nm) ------------------------------------
d, H, s = 50.0, 500.0, 0.01
temperature, pressure_torr = 673.0, 5.0
mass_u, molecule_nm = 208.0, 0.8
L = decay_length(d, s)
v = np.sqrt(8 * const.k * temperature / (np.pi * mass_u * const.atomic_mass))
D = d * 1e-9 * v / 3
diffusion_time = (H * 1e-9)**2 / D
mouth, floor, floor_no_mouth = diffusion_via(d, H, s)
_, _, floor_kinetic, balance = free_flight_via(H / d, s, 400)
assert abs(balance - 1) < 1e-3
# flights comparable with the depth limit diffusion to several percent here
assert abs(floor / floor_kinetic - 1) < 0.10
assert abs(floor - floor_kinetic) < abs(floor_no_mouth - floor_kinetic)
s_small = 1e-4
H_small = H / L * decay_length(1.0, s_small)
floor_small = diffusion_via(1.0, H_small, s_small)[1]
kinetic_small = free_flight_via(H_small, s_small, 700)[2]
assert abs(floor_small / kinetic_small - 1) < 0.03

free_path = (const.k * temperature / (np.sqrt(2) * np.pi * (molecule_nm * 1e-9)**2
             * pressure_torr * const.torr)) * 1e9
assert free_path > 20 * d
L_gas = L / np.sqrt(1 + d / free_path)
L_size = decay_length(d - molecule_nm, s)
L_specular = L * np.sqrt(specular_formula)
film = 10.0
d_narrow = d - 2 * film
L_narrow = decay_length(d_narrow, s)
floor_narrow = diffusion_via(d_narrow, H, s)[1]
kinetic_narrow = free_flight_via(H / d_narrow, s, 600)[2]
assert kinetic_narrow < floor_kinetic and floor_narrow < floor

print("FLIGHT STATISTICS (ray tracing, s = %.2f)" % s_trace)
print("mean path / d: %.4f" % mean_path)
print("mean flight time * v / d: %.4f" % (mean_time * v_reduced))
print("mean square axial step / d^2, quadrature: %.6f" % second_moment)
print("D / (d v), ray tracing: %.4f" % D_trace)
print("mean square sticking distance / (2 L^2): %.4f" % stuck_ratio)
print("FREE-FLIGHT DECAY LENGTH / L, between depths L and 3L, cell-width error included")
for s_test, ratio in length_ratios:
    print("s = %.0e: ratio %.4f" % (s_test, ratio))
print("s = 1e-02, between 12L and 14L: ratio %.2f" % far_ratio)
print("WORKED EXAMPLE")
print("diameter d: %.0f nm" % d)
print("depth H: %.0f nm" % H)
print("sticking probability s: %.3f" % s)
print("temperature: %.0f K" % temperature)
print("pressure: %.1f Torr" % pressure_torr)
print("molecular mass: %.0f u" % mass_u)
print("decay length L: %.1f nm" % L)
print("H / L: %.3f" % (H / L))
print("mean speed v: %.1f m/s" % v)
print("Knudsen diffusivity D: %.4f cm2/s" % (D * 1e4))
print("diffusion time H^2/D: %.1f ns" % (diffusion_time * 1e9))
print("floor parameter beta: %.4f" % (np.sqrt(3 * s) / 4))
print("density inside mouth / outside, diffusion: %.4f" % mouth)
print("floor / mouth density, diffusion: %.4f" % floor_no_mouth)
print("floor / flat-surface flux, diffusion: %.4f" % floor)
print("floor / flat-surface flux, free flight: %.4f" % floor_kinetic)
print("diffusion error at floor: %.1f %%" % (100 * (floor / floor_kinetic - 1)))
print("same H/L, s = 1e-4, floor error, cell-width error included: %.2f %%"
      % (100 * (floor_small / kinetic_small - 1)))
print("NEGLECTED EFFECTS")
print("assumed molecular diameter: %.1f nm" % molecule_nm)
print("mean free path in gas: %.0f nm" % free_path)
print("L with gas collisions, estimated by adding resistances: %.1f nm" % L_gas)
print("L with finite molecular size: %.1f nm" % L_size)
print("assumed diffuse fraction: %.1f" % diffuse_fraction)
print("specular gain in L^2, traced: %.3f" % specular_gain)
print("specular gain in L^2, small-s formula: %.3f" % specular_formula)
print("L with partly specular walls: %.1f nm" % L_specular)
print("L if s is halved: %.1f nm" % decay_length(d, s / 2))
print("L if s is doubled: %.1f nm" % decay_length(d, 2 * s))
print("film thickness in narrowed case: %.0f nm" % film)
print("narrowed diameter: %.0f nm" % d_narrow)
print("L in narrowed via: %.1f nm" % L_narrow)
print("narrowed floor flux, diffusion: %.4f" % floor_narrow)
print("narrowed floor flux, free flight: %.4f" % kinetic_narrow)
print("finished without a failed check")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 182, in <module>
    assert abs(floor_small / kinetic_small - 1) < 0.03
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the numerical solution of the free-flight integral equation, not in the diffusion formula: exchange between wall cells and floor used midpoint values, so by estimate about 0.3 % of the molecules leaving the floor were lost at the cell size of the failed case. That false sink far exceeds the true sticking probability of 0.0001 and pulled the computed floor flux down. All exchange terms are now exact cell averages, which conserve molecules, and every solution must balance to 1e-8, where before only the worked example was checked, to 1e-3. No tolerance is widened and the tested quantities are the same; cells are made finer in three of the solutions because averaging over both cells slightly enlarges the mean square step, and one quadrature test of the new averaging function is added.

Repair:

```diff
@@ -24,6 +24,11 @@
 
 
+def flight_integral(x):
+    """Integral of flight_beyond from 0 to x."""
+    return 0.5 * x / (np.sqrt(x * x + 1.0) + x)
+
+
 def flight_beyond_from_angles(x):
-    """Same chance, by integrating the cosine law over emission angles."""
+    """Same chance as flight_beyond, by integrating the cosine law over angles."""
     def integrand(phi):
         limit = np.arctan2(np.cos(phi), x)
@@ -81,22 +86,31 @@
 def free_flight_via(depth, sticking, cells):
     """Hit flux on wall and floor of a closed via, for unit flux at the mouth.
-    The floor flux is taken as uniform over the floor."""
+    The floor flux is taken as uniform over the floor. All exchange terms are
+    exact averages over the cells, so that no molecule is lost or created."""
     width = depth / cells
-    x = (np.arange(cells) + 0.5) * width
-    distance = np.abs(x[:, None] - x[None, :])
+    edges = np.arange(cells + 1) * width
+    x = 0.5 * (edges[1:] + edges[:-1])
+    from_mouth = np.diff(flight_integral(edges)) / width
+    to_floor = from_mouth[::-1]
+    # exchange between two wall cells depends only on their separation
+    separation = np.arange(cells) * width
+    exchange = (2 * flight_integral(separation)
+                - flight_integral(np.abs(separation - width))
+                - flight_integral(separation + width)) / width
+    exchange[0] = 1.0 - 2.0 * flight_integral(width) / width
+    index = np.arange(cells)
     transfer = np.zeros((cells + 1, cells + 1))
-    wall = flight_beyond(distance - width / 2) - flight_beyond(distance + width / 2)
-    np.fill_diagonal(wall, 1.0 - 2.0 * flight_beyond(width / 2))
-    to_floor = flight_beyond(depth - x)
-    transfer[:cells, :cells] = wall
+    transfer[:cells, :cells] = exchange[np.abs(index[:, None] - index[None, :])]
     transfer[:cells, cells] = to_floor
     transfer[cells, :cells] = 4.0 * width * to_floor
     mouth_to_floor = 1.0 / (1 + 2 * depth**2 + 2 * depth * np.sqrt(depth**2 + 1))
-    source = np.append(flight_beyond(x), mouth_to_floor)
+    transfer[cells, cells] = 0.0
+    source = np.append(from_mouth, mouth_to_floor)
     flux = np.linalg.solve(np.eye(cells + 1) - (1 - sticking) * transfer, source)
     absorbed = sticking * (4 * width * flux[:-1].sum() + flux[-1])
-    returned = (1 - sticking) * (4 * width * (flux[:-1] * source[:-1]).sum()
+    returned = (1 - sticking) * (4 * width * (flux[:-1] * from_mouth).sum()
                                  + flux[-1] * mouth_to_floor)
-    return x, flux[:-1], flux[-1], absorbed + returned
+    assert abs(absorbed + returned - 1) < 1e-8, "molecules are not conserved"
+    return x, flux[:-1], flux[-1]
 
 
@@ -107,5 +121,5 @@
 
 def diffusion_via(diameter, depth, sticking):
-    """Density just inside the mouth and at the floor, relative to outside."""
+    """Mouth and floor density relative to outside, and floor over mouth."""
     length = decay_length(diameter, sticking)
     beta = np.sqrt(3 * sticking) / 4
@@ -120,4 +134,5 @@
 for x_test in (0.0, 0.3, 2.0, 8.0):
     assert abs(flight_beyond_from_angles(x_test) - flight_beyond(x_test)) < 1e-7
+    assert abs(quad(flight_beyond, 0, x_test)[0] - flight_integral(x_test)) < 1e-7
 second_moment = quad(lambda x: 4 * x * flight_beyond(x), 0, np.inf)[0]
 assert abs(second_moment - 2 / 3) < 1e-6
@@ -148,8 +163,8 @@
 # ---- decay length from free flight, no diffusion assumed ---------------
 length_ratios = []
-for s_test, cell, tolerance in ((1e-2, 0.1, 0.10), (1e-3, 0.15, 0.05),
-                                (1e-4, 0.25, 0.03)):
+for s_test, cell, tolerance in ((1e-2, 0.1, 0.10), (1e-3, 0.1, 0.05),
+                                (1e-4, 0.2, 0.03)):
     L_test = decay_length(1.0, s_test)
-    x, flux, _, _ = free_flight_via(8 * L_test, s_test, int(8 * L_test / cell))
+    x, flux, _ = free_flight_via(8 * L_test, s_test, int(8 * L_test / cell))
     ratio = local_length(x, flux, L_test, 3 * L_test) / L_test
     # tolerance shrinks with s because the diffusion limit is s -> 0
@@ -158,5 +173,5 @@
 
 L_far = decay_length(1.0, 0.01)
-x, flux, _, _ = free_flight_via(25 * L_far, 0.01, 1450)
+x, flux, _ = free_flight_via(25 * L_far, 0.01, 1450)
 far_ratio = local_length(x, flux, 12 * L_far, 14 * L_far) / L_far
 assert far_ratio > 1.5
@@ -171,6 +186,5 @@
 diffusion_time = (H * 1e-9)**2 / D
 mouth, floor, floor_no_mouth = diffusion_via(d, H, s)
-_, _, floor_kinetic, balance = free_flight_via(H / d, s, 400)
-assert abs(balance - 1) < 1e-3
+floor_kinetic = free_flight_via(H / d, s, 400)[2]
 # flights comparable with the depth limit diffusion to several percent here
 assert abs(floor / floor_kinetic - 1) < 0.10
@@ -179,6 +193,7 @@
 H_small = H / L * decay_length(1.0, s_small)
 floor_small = diffusion_via(1.0, H_small, s_small)[1]
-kinetic_small = free_flight_via(H_small, s_small, 700)[2]
-assert abs(floor_small / kinetic_small - 1) < 0.03
+kinetic_small = free_flight_via(H_small, s_small, 1000)[2]
+small_error = floor_small / kinetic_small - 1
+assert abs(small_error) < 0.03, small_error
 
 free_path = (const.k * temperature / (np.sqrt(2) * np.pi * (molecule_nm * 1e-9)**2
@@ -223,6 +238,5 @@
 print("floor / flat-surface flux, free flight: %.4f" % floor_kinetic)
 print("diffusion error at floor: %.1f %%" % (100 * (floor / floor_kinetic - 1)))
-print("same H/L, s = 1e-4, floor error, cell-width error included: %.2f %%"
-      % (100 * (floor_small / kinetic_small - 1)))
+print("same H/L, s = 1e-4, floor error, cell-width error included: %.2f %%" % (100 * small_error))
 print("NEGLECTED EFFECTS")
 print("assumed molecular diameter: %.1f nm" % molecule_nm)
```

After the repair:

```
FLIGHT STATISTICS (ray tracing, s = 0.05)
mean path / d: 1.0005
mean flight time * v / d: 1.0008
mean square axial step / d^2, quadrature: 0.666667
D / (d v), ray tracing: 0.3338
mean square sticking distance / (2 L^2): 1.0023
FREE-FLIGHT DECAY LENGTH / L, between depths L and 3L, cell-width error included
s = 1e-02: ratio 1.0044
s = 1e-03: ratio 1.0022
s = 1e-04: ratio 1.0053
s = 1e-02, between 12L and 14L: ratio 3.20
WORKED EXAMPLE
diameter d: 50 nm
depth H: 500 nm
sticking probability s: 0.010
temperature: 673 K
pressure: 5.0 Torr
molecular mass: 208 u
decay length L: 288.7 nm
H / L: 1.732
mean speed v: 261.7 m/s
Knudsen diffusivity D: 0.0436 cm2/s
diffusion time H^2/D: 57.3 ns
floor parameter beta: 0.0433
density inside mouth / outside, diffusion: 0.9017
floor / mouth density, diffusion: 0.3297
floor / flat-surface flux, diffusion: 0.2973
floor / flat-surface flux, free flight: 0.2867
diffusion error at floor: 3.7 %
same H/L, s = 1e-4, floor error, cell-width error included: 0.89 %
NEGLECTED EFFECTS
assumed molecular diameter: 0.8 nm
mean free path in gas: 4902 nm
L with gas collisions, estimated by adding resistances: 287.2 nm
L with finite molecular size: 284.1 nm
assumed diffuse fraction: 0.9
specular gain in L^2, traced: 1.188
specular gain in L^2, small-s formula: 1.222
L with partly specular walls: 319.1 nm
L if s is halved: 408.2 nm
L if s is doubled: 204.1 nm
film thickness in narrowed case: 10 nm
narrowed diameter: 30 nm
L in narrowed via: 173.2 nm
narrowed floor flux, diffusion: 0.0956
narrowed floor flux, free flight: 0.0956
finished without a failed check
```
